# How gate voltage divides between hafnia and silicon dioxide: verification in Python

```python
"""
Voltage division in a ferroelectric-transistor gate stack.
Result under test: for linear films and a metallic channel, the share of
the gate voltage V (measured from flat band) that falls across hafnia is
    f = (d_f/eps_f) / (d_f/eps_f + d_i/eps_i)
d_f, eps_f : thickness and relative permittivity of hafnia
d_i, eps_i : the same for the silicon dioxide layer
With remanent polarization P and interface charge sigma (per area):
    V_f = f V - 4 pi (P + sigma) / (eps_f/d_f + eps_i/d_i)
Fields and P are positive from gate to channel. The calculation runs in
atomic units (D = eps E / 4 pi); printed numbers are in device units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

# ---- device units expressed in atomic units ----
BOHR = const.physical_constants["atomic unit of length"][0]
HARTREE = const.physical_constants["Hartree energy"][0]
NM = 1e-9 / BOHR
VOLT = const.e / HARTREE              # also 1 eV in hartree
MV_CM = 1e8 * VOLT * BOHR             # 1 MV/cm = 1e8 V/m
UC_CM2 = 1e-2 * BOHR**2 / const.e     # 1 uC/cm2 = 1e-2 C/m2
PER_CM3 = 1e6 * BOHR**3
FOUR_PI = 4 * np.pi

# ---- inputs ----
d_f, eps_f = 10 * NM, 30.0
d_i, eps_i = 1 * NM, 3.9
V = 1.0 * VOLT
coercive = 1.0 * MV_CM                # rough
breakdown = 10.0 * MV_CM              # rough
P_rem = 20.0 * UC_CM2                 # rough
eps_s = 12.0                          # silicon-like channel, rough
acceptors = 1e17 * PER_CM3
n_intrinsic = 1e10 * PER_CM3
temperature = 300.0
kT = const.k * temperature / HARTREE
setback = 1.0 * NM                    # depth of channel charge, rough
metal_length = 0.05 * NM              # screening length in gate, rough
barrier_i, mass_i = 3.1 * VOLT, 0.5   # oxide barrier and mass, rough
barrier_f, mass_f = 1.5 * VOLT, 0.2   # hafnia barrier and mass, rough
attempt_rate = 1e13                   # per second, rough


def first_layer_share(thickness, permittivity):
    parts = np.array(thickness) / np.array(permittivity)
    return parts[0] / parts.sum()


def poisson_drops(thickness, permittivity, polarization, sheets, volts,
                  cells=30):
    """Voltage drop in each layer from Gauss's law on control volumes."""
    layers = len(thickness)
    h = np.repeat(np.array(thickness) / cells, cells)
    eps = np.repeat(permittivity, cells)
    pol = np.repeat(polarization, cells)
    nodes = len(h) + 1
    matrix, rhs = np.zeros((nodes, nodes)), np.zeros(nodes)
    matrix[0, 0] = matrix[-1, -1] = 1.0
    rhs[0] = volts
    g = eps / (FOUR_PI * h)
    for k in range(1, nodes - 1):
        # displacement leaving minus displacement entering = free charge
        matrix[k, k - 1] = -g[k - 1]
        matrix[k, k] = g[k - 1] + g[k]
        matrix[k, k + 1] = -g[k]
        rhs[k] = pol[k - 1] - pol[k]
    for j, sheet in enumerate(sheets):
        rhs[(j + 1) * cells] += sheet
    phi = np.linalg.solve(matrix, rhs)
    edges = phi[np.arange(layers + 1) * cells]
    return edges[:-1] - edges[1:]


# ---- linear divider ----
c_f, c_i = eps_f / d_f, eps_i / d_i
f = first_layer_share([d_f, d_i], [eps_f, eps_i])
V_f, V_i = f * V, (1 - f) * V
E_f, E_i = V_f / d_f, V_i / d_i
D = V / (FOUR_PI * (d_f / eps_f + d_i / eps_i))

drops = poisson_drops([d_f, d_i], [eps_f, eps_i], [0, 0], [0], V)
assert np.allclose(drops, [V_f, V_i], rtol=1e-8)


def field_energy(share):
    """Energy relative to a 1 V drop, for a trial share in hafnia."""
    return c_f * share**2 + c_i * (1 - share)**2


best = minimize_scalar(field_energy, bounds=(0, 1), method="bounded",
                       options={"xatol": 1e-10})
assert abs(best.x - f) < 1e-6
D_SI = const.epsilon_0 * eps_i * (drops[1] / VOLT) / 1e-9   # C/m2
assert abs(D / UC_CM2 * 1e-2 / D_SI - 1) < 1e-6

# ---- sensitivity to permittivity and oxide thickness ----
slope = -f * (1 - f)
step = 1e-3
up, down = np.exp(step), np.exp(-step)


def solved_share(scale_eps, scale_oxide):
    out = poisson_drops([d_f, d_i * scale_oxide],
                        [eps_f * scale_eps, eps_i], [0, 0], [0], V)
    return out[0] / V


slope_eps = (solved_share(up, 1) - solved_share(down, 1)) / (2 * step)
slope_oxide = (solved_share(1, up) - solved_share(1, down)) / (2 * step)
assert abs(slope_eps - slope) < 1e-5
assert abs(slope_oxide - slope) < 1e-5

# ---- remanent polarization and interface charge ----


def hafnia_drop(volts, charge):
    return f * volts - FOUR_PI * charge / (c_f + c_i)


for volts, pol, sheet in [(V, P_rem, 0.0), (0.0, P_rem, -0.6 * P_rem),
                          (V, P_rem, -P_rem), (V, 0.0, -0.1 * P_rem)]:
    out = poisson_drops([d_f, d_i], [eps_f, eps_i], [pol, 0], [sheet],
                        volts)
    expected = hafnia_drop(volts, pol + sheet)
    assert abs(out[0] - expected) < 1e-8 * VOLT
    assert abs(out[1] - (volts - expected)) < 1e-8 * VOLT
V_f_dep = hafnia_drop(0.0, P_rem)
E_f_dep, E_i_dep = V_f_dep / d_f, -V_f_dep / d_i
net_limit = breakdown * d_i * (c_f + c_i) / FOUR_PI
at_limit = poisson_drops([d_f, d_i], [eps_f, eps_i], [net_limit, 0],
                         [0], 0.0)
assert abs(at_limit[1] / d_i / breakdown - 1) < 1e-7
cancelled = 1 - net_limit / P_rem
sigma_shift = 0.01 * V * (c_f + c_i) / FOUR_PI

# ---- charge set back inside the electrodes ----
f_setback = first_layer_share([d_f, d_i, setback], [eps_f, eps_i, eps_s])
f_metal = first_layer_share([d_f, d_i, metal_length], [eps_f, eps_i, 1.0])
for extra, eps_extra, share in [(setback, eps_s, f_setback),
                                (metal_length, 1.0, f_metal)]:
    out = poisson_drops([d_f, d_i, extra], [eps_f, eps_i, eps_extra],
                        [0, 0, 0], [0, 0], V)
    assert abs(out[0] / V - share) < 1e-8

# ---- semiconductor channel, Boltzmann carriers ----
p0 = acceptors / 2 + np.sqrt(acceptors**2 / 4 + n_intrinsic**2)
n0 = n_intrinsic**2 / p0


def surface_field(psi):
    u = psi / kT
    bracket = p0 * (np.expm1(-u) + u) + n0 * (np.expm1(u) - u)
    return np.sign(u) * np.sqrt(2 * FOUR_PI * kT / eps_s
                                * max(bracket, 0.0))


def surface_potential(volts):
    def mismatch(psi):
        return psi + eps_s * surface_field(psi) * (1/c_f + 1/c_i) - volts
    return brentq(mismatch, -1.0 * VOLT, 1.5 * VOLT, xtol=1e-14)


def channel_share(volts):
    return f * (1 - surface_potential(volts) / volts)


def incremental_share(volts, dv=1e-3 * VOLT):
    change = surface_potential(volts + dv) - surface_potential(volts - dv)
    return f * (1 - change / (2 * dv))


debye = np.sqrt(eps_s * kT / (FOUR_PI * (p0 + n0)))


def integrated_field(psi):
    """Surface field from integrating Poisson's equation out of the bulk."""
    target = psi / kT

    def rhs(x, y):
        u = np.clip(y[0], -200, 200)
        curvature = (n0 * np.expm1(u) - p0 * np.expm1(-u)) / (p0 + n0)
        return [y[1], curvature]

    def reached(x, y):
        return y[0] - target
    reached.terminal = True
    start = np.sign(psi) * 1e-4
    sol = solve_ivp(rhs, (0, 80), [start, start], method="DOP853",
                    events=reached, rtol=1e-10, atol=1e-13, max_step=0.1)
    assert len(sol.t_events[0]) == 1
    return sol.y_events[0][0][1] * kT / debye


gate_values = [-1.0, 1.0, 2.0]
psi_values = [surface_potential(v * VOLT) for v in gate_values]
for psi in psi_values:
    # tolerance covers the linear start of the integration and the
    # steep growth of the potential close to the surface
    assert abs(integrated_field(psi) / surface_field(psi) - 1) < 1e-4
f_increment = incremental_share(2 * VOLT)
# stronger inversion must bring the increments closer to the metallic value
assert f_increment < incremental_share(3 * VOLT) < f

# ---- tunnelling exponents at V, electron starting in the channel ----


def trapezoid_exponent(width, top, bottom, mass):
    return (4 / 3 * np.sqrt(2 * mass) * width
            * (top**1.5 - bottom**1.5) / (top - bottom))


layers = [(d_i, barrier_i, barrier_i - V_i, mass_i),
          (d_f, barrier_f - V_i, barrier_f - V, mass_f)]
exponents = []
for width, top, bottom, mass in layers:
    closed = trapezoid_exponent(width, top, bottom, mass)
    numeric = quad(lambda s: 2 * width * np.sqrt(
        2 * mass * (top + (bottom - top) * s)), 0, 1)[0]
    assert abs(closed / numeric - 1) < 1e-8
    exponents.append(closed)
oxide_time = np.exp(exponents[0]) / attempt_rate

# ---- gate voltages at the limits of the linear picture ----
V_coercive = coercive * d_f / f
V_breakdown = breakdown * d_i / (1 - f)
check = poisson_drops([d_f, d_i], [eps_f, eps_i], [0, 0], [0], V_coercive)
assert abs(check[0] / d_f / coercive - 1) < 1e-7
assert E_f < coercive and E_i < breakdown

# ---- output ----
print(f"hafnia: {d_f/NM:.1f} nm, permittivity {eps_f:.1f}")
print(f"oxide: {d_i/NM:.1f} nm, permittivity {eps_i:.1f}")
print(f"gate voltage from flat band: {V/VOLT:.2f} V")
print(f"d/eps hafnia: {d_f/eps_f/NM:.4f} nm")
print(f"d/eps oxide: {d_i/eps_i/NM:.4f} nm")
print(f"fraction across hafnia f: {f:.4f}")
print(f"fraction across oxide: {1-f:.4f}")
print(f"fraction from Poisson solver: {drops[0]/V:.4f}")
print(f"fraction from energy minimum: {best.x:.4f}")
print(f"thickness ratio alone: {d_f/(d_f+d_i):.4f}")
print(f"voltage across hafnia: {V_f/VOLT:.4f} V")
print(f"voltage across oxide: {V_i/VOLT:.4f} V")
print(f"field in hafnia: {E_f/MV_CM:.3f} MV/cm")
print(f"field in hafnia: {E_f/VOLT*NM/10:.5f} V/angstrom")
print(f"field in oxide: {E_i/MV_CM:.3f} MV/cm")
print(f"gate charge: {D/UC_CM2:.3f} uC/cm2")
print(f"rough coercive field: {coercive/MV_CM:.1f} MV/cm")
print(f"gate voltage at coercive field: {V_coercive/VOLT:.2f} V")
print(f"rough oxide breakdown field: {breakdown/MV_CM:.1f} MV/cm")
print(f"gate voltage at breakdown field: {V_breakdown/VOLT:.2f} V")
print(f"df/dln(eps_f) = df/dln(d_i): {slope:.4f}")
for e in (25.0, 35.0):
    share = first_layer_share([d_f, d_i], [e, eps_i])
    print(f"f at hafnia permittivity {e:.0f}: {share:.3f}")
for t in (0.8, 1.2):
    share = first_layer_share([d_f, t * NM], [eps_f, eps_i])
    print(f"f at oxide thickness {t:.1f} nm: {share:.3f}")
print(f"channel: permittivity {eps_s:.0f}, T = {temperature:.0f} K")
print(f"channel acceptors: {acceptors/PER_CM3:.1e} cm^-3")
print(f"channel intrinsic density: {n_intrinsic/PER_CM3:.1e} cm^-3")
for v, psi in zip(gate_values, psi_values):
    print(f"V = {v:+.0f} V: surface potential {psi/VOLT:+.3f} V, "
          f"hafnia share {channel_share(v*VOLT):.3f}")
print(f"incremental hafnia share at +2 V: {f_increment:.3f}")
print(f"f with charge set back {setback/NM:.1f} nm: {f_setback:.3f}")
print(f"f with gate screening {metal_length/NM:.2f} nm: {f_metal:.3f}")
print(f"rough remanent polarization: {P_rem/UC_CM2:.1f} uC/cm2")
print("with it uncompensated, at zero gate voltage:")
print(f"  voltage across hafnia: {V_f_dep/VOLT:.2f} V")
print(f"  field in hafnia: {E_f_dep/MV_CM:.2f} MV/cm")
print(f"  field in oxide: {E_i_dep/MV_CM:.1f} MV/cm")
print(f"largest net P+sigma, V=0: {net_limit/UC_CM2:.2f} uC/cm2")
print(f"share of P that must be cancelled: {cancelled:.2f}")
print(f"charge shifting f by 0.01: {sigma_shift/UC_CM2:.4f} uC/cm2")
print(f"  the same in e: {sigma_shift/(NM*1e7)**-2:.2e} cm^-2")
print(f"oxide barrier {barrier_i/VOLT:.1f} eV, mass {mass_i:.1f} m_e")
print(f"hafnia barrier {barrier_f/VOLT:.1f} eV, mass {mass_f:.1f} m_e")
print(f"tunnelling exponent, oxide: {exponents[0]:.1f}")
print(f"tunnelling exponent, whole stack: {sum(exponents):.1f}")
print(f"rough attempt rate: {attempt_rate:.0e} s^-1")
print(f"rough time to cross oxide: {oxide_time*1e9:.0f} ns")
print("success")
```

Running it gives:

```
hafnia: 10.0 nm, permittivity 30.0
oxide: 1.0 nm, permittivity 3.9
gate voltage from flat band: 1.00 V
d/eps hafnia: 0.3333 nm
d/eps oxide: 0.2564 nm
fraction across hafnia f: 0.5652
fraction across oxide: 0.4348
fraction from Poisson solver: 0.5652
fraction from energy minimum: 0.5652
thickness ratio alone: 0.9091
voltage across hafnia: 0.5652 V
voltage across oxide: 0.4348 V
field in hafnia: 0.565 MV/cm
field in hafnia: 0.00565 V/angstrom
field in oxide: 4.348 MV/cm
gate charge: 1.501 uC/cm2
rough coercive field: 1.0 MV/cm
gate voltage at coercive field: 1.77 V
rough oxide breakdown field: 10.0 MV/cm
gate voltage at breakdown field: 2.30 V
df/dln(eps_f) = df/dln(d_i): -0.2457
f at hafnia permittivity 25: 0.609
f at hafnia permittivity 35: 0.527
f at oxide thickness 0.8 nm: 0.619
f at oxide thickness 1.2 nm: 0.520
channel: permittivity 12, T = 300 K
channel acceptors: 1.0e+17 cm^-3
channel intrinsic density: 1.0e+10 cm^-3
V = -1 V: surface potential -0.192 V, hafnia share 0.457
V = +1 V: surface potential +0.877 V, hafnia share 0.069
V = +2 V: surface potential +1.034 V, hafnia share 0.273
incremental hafnia share at +2 V: 0.536
f with charge set back 1.0 nm: 0.495
f with gate screening 0.05 nm: 0.521
rough remanent polarization: 20.0 uC/cm2
with it uncompensated, at zero gate voltage:
  voltage across hafnia: -3.27 V
  field in hafnia: -3.27 MV/cm
  field in oxide: 32.7 MV/cm
largest net P+sigma, V=0: 6.11 uC/cm2
share of P that must be cancelled: 0.69
charge shifting f by 0.01: 0.0611 uC/cm2
  the same in e: 3.81e+11 cm^-2
oxide barrier 3.1 eV, mass 0.5 m_e
hafnia barrier 1.5 eV, mass 0.2 m_e
tunnelling exponent, oxide: 12.3
tunnelling exponent, whole stack: 52.6
rough attempt rate: 1e+13 s^-1
rough time to cross oxide: 22 ns
success
```
